# Choosing wavevector cutoff, mesh and damping for silicon carbide heat exchange

## What dimensions fix

Two parallel half-spaces exchange heat by radiation across a vacuum gap $d$. At angular frequency $\omega$, each in-plane wavevector $k$ and polarization has a dimensionless transmission $\mathcal T$, and the flux depends on

$$K(\omega,d)=\sum_{s,p}\int_0^\infty k\,dk\,\mathcal T(\omega,k,d),$$

an inverse length squared. If the permittivity $\varepsilon(\omega)$ is local, the available lengths are $d$ and $c/\omega$. Hence

$$K=\frac1{d^2}\,F\!\left(\frac{\omega d}{c},\varepsilon\right).$$

If $F$ has a finite nonzero limit for $\omega d/c\to0$, then $K\propto d^{-2}$ at small gap. If $K$ has a finite limit at large gap, $d$ must drop out and $K\propto(\omega/c)^2$. A single uniform wavevector mesh suits both regimes poorly: the first needs $k\sim1/d$, the second $k<\omega/c$.

A harmonic phonon calculation gives no linewidths, so a damping must be chosen to obtain $\varepsilon(\omega)$. The flux integral adds a wavevector cutoff and a mesh. The analysis below says how to choose all three.

## The flux and its transmission

The algebra uses atomic units: $\hbar=1$, temperatures are energies, and $c$ is the speed of light. Fields vary as $e^{-i\omega t}$. The bodies are isotropic, non-magnetic and in local equilibrium at $T_1>T_2$. With $n(\omega,T)=1/(e^{\omega/T}-1)$,

$$q=\int_0^\infty\frac{d\omega}{4\pi^2}\,\omega\,[n(\omega,T_1)-n(\omega,T_2)]\,K(\omega,d).$$

To find $\mathcal T$, let $\psi$ be the electric field for s polarization and the magnetic field for p polarization, both parallel to the surfaces. Maxwell's equations give $A\psi=f$, with

$$A=-\partial_z a\,\partial_z+b,$$

where $a=1$, $b=k^2-\varepsilon\omega^2/c^2$ for s, and $a=1/\varepsilon$, $b=k^2/\varepsilon-\omega^2/c^2$ for p. By the fluctuation-dissipation theorem, the thermal source $f$ in body 1 has a correlation proportional to $n\Gamma_1$, where $\Gamma_1$ is $-2$ times the imaginary part of the quadratic form of $A$ in that body. Absorption in body 2 is governed by $\Gamma_2$ in the same way. The remaining factor depends on frequency alone and is fixed below by the blackbody case. With $G=A^{-1}$,

$$\mathcal T=\mathrm{Tr}[\Gamma_1G\Gamma_2G^\dagger].$$

Put the surfaces at $z=0$ and $z=d$. For $z'$ in body 1 and $z$ in body 2, $G(z',z)=u_1(z')\,G(0,d)\,u_2(z)$, where $u_j$ solves the source-free equation, decays into body $j$ and equals 1 at its surface. Let $q_j=\sqrt{\varepsilon_j\omega^2/c^2-k^2}$, with positive imaginary part. Then $a\,u_2'=-Y_2u_2$ at $z=d$, with $Y_j=-ia_jq_j$. Multiplying $Au_2=0$ by $u_2^*$ and integrating by parts over body 2 gives

$$\int(a|u_2'|^2+b|u_2|^2)\,dz=Y_2 .$$

So $\langle u_2|\Gamma_2|u_2\rangle=-2\,\mathrm{Im}\,Y_2\equiv\gamma_2$. Body 1 works the same way, and

$$\mathcal T=\gamma_1\gamma_2|G(0,d)|^2 .$$

In the gap let $k_z=\sqrt{\omega^2/c^2-k^2}$. A unit source at $z=d$ produces $\psi=C(e^{-ik_zz}+r_1e^{ik_zz})$. The condition $\psi'(0)=Y_1\psi(0)$ gives

$$r_j=\frac{k_z-a_jq_j}{k_z+a_jq_j},\qquad Y_j=-ik_z\frac{1-r_j}{1+r_j}.$$

The source makes $a\psi'$ jump by $-1$, so $\psi'(d^-)+Y_2\psi(d)=1$. Since $-ik_z+Y_2=-2ik_z/(1+r_2)$ and $ik_z+Y_2=2ik_zr_2/(1+r_2)$, this reads

$$-\frac{2ik_zC}{1+r_2}\left(e^{-ik_zd}-r_1r_2e^{ik_zd}\right)=1 .$$

With $G(0,d)=C(1+r_1)$,

$$|G(0,d)|^2=\frac{|1+r_1|^2|1+r_2|^2|e^{2ik_zd}|}{4|k_z|^2|1-r_1r_2e^{2ik_zd}|^2}.$$

Finally $(1-r)(1+r^*)=1-|r|^2-2i\,\mathrm{Im}\,r$, so

$$\gamma_j=\frac{2\,\mathrm{Re}[k_z(1-|r_j|^2-2i\,\mathrm{Im}\,r_j)]}{|1+r_j|^2}.$$

Below the light line, $k<\omega/c$, $k_z$ is real and the product is

$$\mathcal T=\frac{(1-|r_1|^2)(1-|r_2|^2)}{|1-r_1r_2e^{2ik_zd}|^2}.$$

Above it, $k_z=i\kappa$ and $\gamma_j=4\kappa\,\mathrm{Im}\,r_j/|1+r_j|^2$, so

$$\mathcal T=\frac{4\,\mathrm{Im}\,r_1\,\mathrm{Im}\,r_2\,e^{-2\kappa d}}{|1-r_1r_2e^{-2\kappa d}|^2}.$$

A direct numerical evaluation of the trace tests these formulas for SiC at 0.112 eV, with $d=0.5\,c/\omega$ and $k=0.5$ and $1.5\,\omega/c$. Over both polarizations the largest relative difference is 0.12 %.

For $r_1=r_2=0$, $\mathcal T=1$ below the light line and zero above. Then $K=2(\omega/c)^2/2$, and $\int_0^\infty x^3dx/(e^x-1)=\pi^4/15$ gives $q=\pi^2(T_1^4-T_2^4)/(60c^2)$. This is the Stefan-Boltzmann law, which confirms the prefactor.

## Below the light line: fringes and the far field

Here $k\,dk$ becomes $k_z\,dk_z$ on $0<k_z<\omega/c$. Write $r_1r_2=\rho e^{i\alpha}$ and $\varphi=2k_zd+\alpha$. Then

$$\mathcal T=\mathcal T_{\rm inc}P(\varphi),\qquad \mathcal T_{\rm inc}=\frac{(1-|r_1|^2)(1-|r_2|^2)}{1-\rho^2},$$

$$P=\frac{1-\rho^2}{|1-\rho e^{i\varphi}|^2}=1+2\sum_{m\ge1}\rho^m\cos m\varphi .$$

The series is the real part of $(1+w)/(1-w)$ with $w=\rho e^{i\varphi}$. Integrating term by term and using $\sum w^m/m=-\ln(1-w)$,

$$\int P\,d\varphi=\varphi-2\arg(1-\rho e^{i\varphi}).$$

In a cell of width $h$ in $k_z$, hold the reflection amplitudes at their midpoint values. The phase then spans $\varphi\pm hd$, and the cell average of $P$ is

$$1-\frac{\arg(1-\rho e^{i(\varphi+hd)})-\arg(1-\rho e^{i(\varphi-hd)})}{hd}.$$

The mesh then has to resolve the reflection amplitudes rather than every fringe. At 0.110 eV and 30 000 nm, 800 such cells agree with a direct sum over 400 000 points to 0.03 %. The range holds only about five fringes, so this tests the cell average itself, not cells wider than a fringe.

As $d\to\infty$ the cosines oscillate ever faster and their integrals vanish, leaving $\mathcal T_{\rm inc}$. This is also the incoherent sum $(1-|r_1|^2)(1-|r_2|^2)\sum_m|r_1r_2|^{2m}$. The far-field reference is therefore exchange between the same reflecting bodies, not between black ones.

## Above the light line: scaling with the gap

Set $x=2\kappa d$. From $k^2=\omega^2/c^2+\kappa^2$,

$$k\,dk=\kappa\,d\kappa=\frac{x\,dx}{4d^2}.$$

The exponential is now $e^{-x}$ at every gap. When loss is small and $\varepsilon>1$, the integrand has a sharp edge where $q_j$ vanishes, at $\kappa=(\omega/c)\sqrt{\varepsilon-1}$. The mesh should be split there, at $x=2d(\omega/c)|\varepsilon-1|^{1/2}$.

**Small gap.** Since $q_j^2=(\varepsilon-1)\omega^2/c^2-\kappa^2$, $q_j\to i\kappa$ for $\kappa\gg\sqrt{|\varepsilon-1|}\,\omega/c$. Then $r_s\to0$ and $r_p\to r=(\varepsilon-1)/(\varepsilon+1)$, independent of $x$. For identical bodies and $z=r^2$,

$$\mathrm{Im}\,\frac{ze^{-x}}{1-ze^{-x}}=\frac{e^{-x}\,\mathrm{Im}\,z}{|1-ze^{-x}|^2},\qquad\int_0^\infty\frac{x\,ze^{-x}}{1-ze^{-x}}dx=\sum_{m\ge1}\frac{z^m}{m^2}=\mathrm{Li}_2(z),$$

with analytic continuation off the real axis when $|z|>1$. Since $\mathrm{Im}\,r^2=2\,\mathrm{Re}\,r\,\mathrm{Im}\,r$,

$$K\to\frac{(\mathrm{Im}\,r)^2}{d^2}\frac{\mathrm{Im\,Li}_2(r^2)}{\mathrm{Im}\,r^2}=\frac{\mathrm{Im}\,r\;\mathrm{Im\,Li}_2(r^2)}{2\,\mathrm{Re}\,r\;d^2}.$$

This is the $d^{-2}$ law that dimensions allowed.

**Large gap.** Now $x$ stays of order one while $\kappa=x/2d$ is small. Expanding the reflection amplitudes gives $r\approx-1+2i\kappa Z$, with $Z_s=c/(\omega\sqrt{\varepsilon-1})$ and $Z_p=\varepsilon Z_s$. So $\mathrm{Im}\,r\approx2\kappa\,\mathrm{Re}\,Z$, and for $d\gg|Z|$

$$K_{\rm ev}\to\sum_{s,p}\frac{(\mathrm{Re}\,Z)^2}{d^4}\int_0^\infty\frac{x^3e^{-x}}{(1-e^{-x})^2}dx=\frac{6\zeta(3)}{d^4}\sum_{s,p}(\mathrm{Re}\,Z)^2,$$

because $e^{-x}/(1-e^{-x})^2=\sum_m me^{-mx}$ and $\int_0^\infty x^3e^{-mx}dx=6/m^4$.

The frequency-integrated tail is slower. At low frequency $\varepsilon$ is nearly constant and $Z\propto1/\omega$, so the $d^{-4}$ coefficient diverges when integrated down to $\omega=0$. The expansion fails at $\omega\sim c/d$, where $\omega[n(\omega,T_1)-n(\omega,T_2)]\approx T_1-T_2$. Using the dimensional form with $y=\omega d/c$ and the evanescent part of $F$,

$$q_{\rm ev}\approx\frac{T_1-T_2}{4\pi^2}\int\frac{d\omega}{d^2}F_{\rm ev}=\frac{(T_1-T_2)c}{4\pi^2d^3}\int_0^\infty F_{\rm ev}(y)\,dy .$$

The integral converges, since $F_{\rm ev}\propto y^{-2}$ at large $y$. The computed exponent between 100 000 and 300 000 nm is $-2.94$.

## Silicon carbide at 400 K and 300 K

The permittivity of cubic SiC is modelled, with photon energy $E$, by

$$\varepsilon=\varepsilon_\infty\left[1+\frac{E_L^2-E_T^2}{E_T^2-E^2-i\Gamma E}\right].$$

The inputs are rough typical values: $\varepsilon_\infty=6.7$, $E_T=0.0983$ eV, $E_L=0.1201$ eV, $\Gamma=0.0006$ eV. Without damping, $\varepsilon=-1$ gives the surface-polariton energy

$$E_s=\sqrt{\frac{\varepsilon_\infty E_L^2+E_T^2}{\varepsilon_\infty+1}}=0.1175\ \mathrm{eV}.$$

Fluxes are in W/m²:

| Gap (nm) | Propagating | Evanescent | Total / far field |
|---:|---:|---:|---:|
| 10 | 855 | 1 340 000 | 2392 |
| 100 | 848 | 18 800 | 35.1 |
| 1000 | 641 | 1538 | 3.89 |
| 3000 | 532 | 290 | 1.466 |
| 10 000 | 559 | 29.4 | 1.050 |
| 30 000 | 560 | 2.88 | 1.004 |
| 100 000 | 561 | 0.11 | 1.0001 |

The far-field exchange is 560.6 W/m², or 35.0 eV/(s Å²). The blackbody value is 992.3 W/m², so the ratio is $560.6/992.3=0.565$. Comparing the large-gap result with the blackbody law would suggest a 44 % shortfall where there is none.

The propagating part alone is not monotonic. It is 532 W/m² at 3000 nm, below its limit, while the total is still 47 % above the far field. Convergence should therefore be judged on the total. At 100 000 nm the total exceeds the reference by 0.012 %. The last digit is not converged: resolving every fringe directly raises the excess to 0.013 %, and refining every mesh by a factor of 1.5 moves the total by 0.0007 %.

At 10 nm the total is $1.34\times10^6$ W/m², or $8.4\times10^4$ eV/(s Å²). The small-gap law gives $1.3325\times10^8/10^2=1.3325\times10^6$ W/m², 0.6 % less than the total. Part of the difference is transmission that the law omits. For a lossless body with $\omega/c<k<\sqrt\varepsilon\,\omega/c$, $r=e^{i\theta}$, and as $d\to0$ the evanescent formula gives $4\sin^2\theta/|1-e^{2i\theta}|^2=1$. These waves add a term to $K$ that does not grow as $d^{-2}$.

## Choosing the cutoff and the mesh

Near $E_s$, write $\varepsilon+1=\delta+i\eta$ with $\delta$ and $\eta$ small, so $r\approx-2/(\delta+i\eta)$. The inputs give

$$\eta\approx\frac{6.7(0.1201^2-0.0983^2)(0.0006)(0.1175)}{(0.1175^2-0.0983^2)^2}\approx0.13 .$$

At $\delta=0$, $r^2=-B^2$ with $B=2/\eta\approx15$. The integrand is then proportional to $xB^2e^{-x}/(1+B^2e^{-x})^2$. Apart from the factor $x$, it peaks at $x=2\ln B\approx5.5$. The computed median of the full integrand at $E_s$ is 5.92 at 10 nm and 5.93 at 100 nm, so the scaled variable does hold the important region in place.

Integration by parts gives $\ln(1+B^2)$ for the integral of this function. Beyond a cutoff $X\gg2\ln B$ the integrand is about $B^2xe^{-x}$, so the fraction lost is

$$\frac{B^2(X+1)e^{-X}}{\ln(1+B^2)}.$$

For a loss of $10^{-3}$ at resonance this gives $X\approx13.3$, or $\kappa_{\max}=X/2d\approx6.7/d$. At 10 nm that is 0.67 nm⁻¹. Smaller damping raises $B$ and requires a larger $X$. The estimate rests on the small-gap reflection amplitudes and serves here for gaps from 10 to 1000 nm. At 10 000 nm the polariton of a single surface sits at a fixed $\kappa$, so its $x$ grows with $d$ and the same $X$ can cut off much of the evanescent $K$ at energies just below $E_s$.

A cutoff carried over from another gap can fail badly. The value $k_{\max}=30/(2\times1000)=0.015$ nm⁻¹ is ample at 1000 nm, but at 10 nm it corresponds to $x\approx0.3$. It captures 0.004 % of the integral at $E_s$.

The mesh in $x$ must also resolve peaks away from resonance. For $\eta\ll|\delta|\ll1$, $r^2\approx(4/\delta^2)e^{-2i\eta/\delta}$. Near $x_0=2\ln(2/|\delta|)$ the denominator is about $(x-x_0)^2+(2\eta/\delta)^2$, so the half-width is $2\eta/|\delta|$. At $\delta=-1$, outside the range of this formula, the half-width in the small-gap limit is about 0.22. Closer to $E_T$ the peaks are narrower still and move to small $x$: in the small-gap limit the half-width is 0.036 near $x=0.63$ at 0.110 eV, and 0.009 near $x=0.05$ at 0.100 eV. Retardation shifts the second peak at finite gap: it lies near $x=0.07$ with half-width 0.006 at 10 nm, and near $x=0.21$ with half-width 0.011 at 100 nm. The mesh should therefore be graded toward $x=0$, with a local spacing well below these widths. The resonances of $\varepsilon$ at $E_T$ and of $r$ at $E_s$ both have widths of about $\Gamma$, so the energy mesh should be finer than $\Gamma$ there. The second matters most at small gap: about 95 % of the 10 nm flux lies within 0.003 eV of $E_s$.

## Choosing the damping

Damping is a physical input to the near-field flux, not a smoothing parameter. In the range $\eta\ll|\delta|\ll1$, $\mathrm{Im}\,r/\mathrm{Re}\,r=-\eta/\delta$. The argument $r^2$ lies close to the real axis beyond 1, where $|\mathrm{Im\,Li}_2(r^2)|\approx\pi\ln r^2=2\pi\ln(2/|\delta|)$. The signs combine to give a positive result,

$$Kd^2\approx\frac{\pi\eta}{|\delta|}\ln\frac2{|\delta|}.$$

Integrating over both signs of $\delta$, from $|\delta|\sim\eta$ to $|\delta|\sim2$, gives $\pi\eta\ln^2(2/\eta)$ to leading logarithm. Near $E_s$, $\delta$ is nearly linear in energy with a slope that, for small damping, does not depend on $\Gamma$, so the flux follows the same dependence to leading logarithm.

Raising $\eta$ from 0.131 to 0.170 multiplies this estimate by $1.3\,(2.46/2.73)^2\approx1.06$. The full calculation at 10 nm, with $\Gamma$ raised by 30 % in both bodies, gives an increase of 8.8 %. The far field rises by 0.3 %. A rough damping is thus adequate for the far field of this model, while a near-field prediction needs a linewidth appropriate to the crystal and its temperature.

## Beside a real device

The gaps and temperatures are in the range of near-field experiments and proposed thermal devices, though 10 nm is demanding over a large area. The following changes are relative to the 10 nm flux.

- Lowering the hot body's phonon energies by 0.2 %, a rough allowance for heating, detunes the two surfaces and reduces the flux by 4.4 %.
- Adding $10^{17}$ carriers per cm³ to both bodies, with mass $0.4\,m_e$ and scattering energy 0.03 eV, raises it by 3.6 %. This scattering energy corresponds to a mobility near 100 cm²/(V s); the change depends strongly on that choice, rising to 6.5 % at 0.01 eV and 11.6 % at 0.005 eV, mobilities near 290 and 580 cm²/(V s).
- Half the area at 9 nm and half at 11 nm raises it by 3.0 %, as $(1/0.9^2+1/1.1^2)/2$ predicts.

The flux would also produce a 2.2 K drop across each 0.5 mm wafer of conductivity 300 W/(m K), so the surfaces would not keep the full 100 K difference imposed outside. The local permittivity is a further limit. With a rough lattice constant of 0.44 nm, the median $\kappa$ times that length is 0.13 at 10 nm. It grows as $1/d$, so the $d^{-2}$ law should not be extended to gaps of a few lattice constants.

At large gap the half-space assumption also needs care. In this single-oscillator model, energies at which the absorption length exceeds 0.5 mm carry 34 % of the far-field flux. A wafer with this permittivity would be partly transparent there, and its backing would matter. Multiphonon absorption, which the model omits, would change the share in a real crystal. The 34 % is the share exposed to this error, not the error itself; a quantitative prediction needs the reflection amplitudes of the finite wafer.

Residual air at $10^{-5}$ Torr would carry about 0.16 W/m² if molecules cross the gap freely and accommodate fully at the surfaces. That is 0.03 % of the far field, yet more than the 0.07 W/m² by which the 100 000 nm result exceeds its limit. The calculation resolves this last stage of convergence, but a measurement under these conditions would have to separate it from gas conduction. The remaining values are in the numerical output.

## Table of computed values

```
Temperatures: 400 K and 300 K
SiC rough inputs: eps_inf 6.7, TO 0.0983 eV, LO 0.1201 eV, damping 0.0006 eV
Surface polariton energy: 0.1175 eV
Energy nodes: 672; kz cells: 800; x nodes: 1280
Gap (nm) | propagating | evanescent | total (W/m2) | total/far
      10 | 855.16 | 1.3401e+06 | 1.34096e+06 | 2391.99805
     100 | 848.31 | 18840 | 19688.8 | 35.12089
    1000 | 640.98 | 1538.4 | 2179.4 | 3.88762
    3000 | 531.82 | 289.9 | 821.716 | 1.46578
   10000 | 559.17 | 29.419 | 588.584 | 1.04992
   30000 | 560.11 | 2.877 | 562.99 | 1.00426
  100000 | 560.55 | 0.11201 | 560.666 | 1.00012
Far-field exchange: 560.60 W/m2 = 34.990 eV/(s A^2)
Flux at 10 nm: 1.341e+06 W/m2 = 83696 eV/(s A^2)
Blackbody exchange: 992.32 W/m2; far/blackbody: 0.5649
Deviation from far field at 100000 nm: 0.0117 %
Quasistatic flux coefficient: 1.3325e+08 W/m2 nm2
Quasistatic prediction at 10 nm: 1.3325e+06 W/m2
Share of 10 nm flux within 0.003 eV of surface polariton: 94.5 %
Median x at surface energy: 5.915 (10 nm), 5.929 (100 nm)
Captured at 10 nm by cutoff meant for 1000 nm: 0.0044 %
Evanescent flux exponent, 100000 to 300000 nm: -2.943
Mesh shift at 10 nm: 0.00001 %
Mesh shift at 100000 nm: 0.00069 %
Source-absorber trace, largest error: 0.1199 %
Raw-wavevector quadrature, largest error: 0.00000 %
Dense fringe sum, error: 0.0292 %
Quasistatic limit at 2 nm, error: 0.0249 %
Fixed-energy evanescent tail, error: 0.0060 %
Hot-body phonons softened 0.2 %, flux change at 10 nm: -4.44 %
Damping up 30 %, change: 8.76 % (10 nm), 0.29 % (far)
Carriers 1e+17 cm^-3, mass 0.4 m_e, scattering 0.03 eV
Plasma energy: 0.0186 eV; carrier change at 10 nm: 3.62 %
Half area at 9 nm and half at 11 nm, flux change: 3.03 %
Median kappa times rough lattice constant 0.44 nm: 0.1301
Air at 1e-05 Torr, free-molecular flux: 0.1560 W/m2
Wafer 500000 nm, conductivity 300 W/(m K): drop 2.235 K
Far flux at energies with absorption length above wafer: 34.0 %
```
